# Allowed and Forbidden Direct Absorption Edges from Bloch Momentum Matrix Elements: test program

```python
"""Interband absorption edge of a crystal of independent electrons.
Result under test, with x = (photon energy E) - (direct gap Eg):
  eps2 = pi e^2/(eps0 m^2 w^2) * 2 Int d3k/(2 pi)^3 |p_cv|^2 delta(Ec-Ev-E)
  E^2 eps2 ~ x^(1/2) if p_cv is nonzero at the gap (allowed),
  E^2 eps2 ~ x^(3/2) if p_cv starts linearly in k (forbidden),
  E^2 eps2 ~ x^(5/2) if p_cv starts quadratically in k.
Units: eV, angstrom; time in hbar/eV. C = hbar^2/(2m), K = e^2/eps0.
Scaled momentum pi = p*sqrt(2/m), so |pi|^2 is an energy in eV.
Masses are in units of the free-electron mass m.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants as sc

C = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e20
K = sc.e / sc.epsilon_0 * 1e10
ROOT_C = np.sqrt(C)
X_AXIS, Y_AXIS, Z_AXIS = np.eye(3)


def make_model(levels, couplings, filled, v, c):
    """Hamiltonian in the basis of Bloch functions at the gap point."""
    n = len(levels)
    mom = np.zeros((3, n, n))
    for axis, a, b, energy in couplings:
        mom[axis, a, b] = mom[axis, b, a] = np.sqrt(energy)
    return SimpleNamespace(levels=np.array(levels, float), mom=mom,
                           filled=filled, v=v, c=c,
                           gap=float(levels[c] - levels[v]))


# Basis of the allowed model: S, X, Y, Z, YZ, ZX, XY
EP, EQ = 20.0, 15.0
allowed = make_model(
    [2.0, -0.5, -0.5, 0.0, 6.0, 6.0, 6.0],
    [(0, 0, 1, EP), (1, 0, 2, EP), (2, 0, 3, EP),
     (1, 4, 3, EQ), (2, 4, 2, EQ), (2, 5, 1, EQ),
     (0, 5, 3, EQ), (0, 6, 2, EQ), (1, 6, 1, EQ)],
    filled=3, v=3, c=0)
# Basis of the forbidden model: S (valence), S' (conduction), X, Y, Z
E1, E2 = 20.0, 3.0
forbidden = make_model(
    [0.0, 2.0, 8.0, 8.0, 7.0],
    [(j, 0, 2 + j, E1) for j in range(3)]
    + [(j, 1, 2 + j, E2) for j in range(3)],
    filled=1, v=0, c=1)


def bands(model, k):
    """Energies and states; the common term C k^2 is left out."""
    h = np.diag(model.levels) + ROOT_C * np.einsum(
        'aj,jmn->amn', k, model.mom)
    return np.linalg.eigh(h)


def edge_pair(model, k):
    """Gap, interband momentum and gradient of the gap at each k."""
    energy, states = bands(model, k)
    v, c = model.filled - 1, model.filled
    sv, scn = states[:, :, v], states[:, :, c]

    def element(left, right):
        return np.stack([np.sum(left * (right @ m), axis=1)
                         for m in model.mom], axis=1)
    gradient = ROOT_C * (element(scn, scn) - element(sv, sv))
    return energy[:, c] - energy[:, v], element(scn, sv), gradient


def kp_expansion(model):
    """Second-order curvatures and first-order momentum coefficients."""
    e, mom, v, c = model.levels, model.mom, model.v, model.c
    n = np.arange(len(e))
    not_c, not_v = n[n != c], n[n != v]
    remote = n[(n != c) & (n != v)]
    curv_c = np.array([np.sum(mom[j, c, not_c]**2 / (e[c] - e[not_c]))
                       for j in range(3)])
    curv_v = np.array([np.sum(mom[j, v, not_v]**2 / (e[v] - e[not_v]))
                       for j in range(3)])
    linear = np.zeros((3, 3))  # row: polarization, column: k direction
    for p in range(3):
        for j in range(3):
            linear[p, j] = ROOT_C * np.sum(
                mom[j, c, remote] * mom[p, remote, v]
                / (e[c] - e[remote])
                + mom[p, c, remote] * mom[j, remote, v]
                / (e[v] - e[remote]))
    return curv_c, curv_v, linear


for model in (allowed, forbidden):
    model.curv_c, model.curv_v, model.linear = kp_expansion(model)
    model.mu = 1 / (model.curv_c - model.curv_v)
    assert np.all(model.mu > 0)

# Directions covering the full sphere
cos_t, w_t = np.polynomial.legendre.leggauss(14)
phi = 2 * np.pi * (np.arange(20) + 0.5) / 20
ct, ph = [g.ravel() for g in np.meshgrid(cos_t, phi, indexing='ij')]
st = np.sqrt(1 - ct**2)
directions = np.stack([st * np.cos(ph), st * np.sin(ph), ct], axis=1)
solid_angle = np.repeat(w_t, len(phi)) * 2 * np.pi / len(phi)


def line_weight(photon, mom_squared):
    """Weight of one transition in eps2, per unit density."""
    return np.pi * K * C * mom_squared / photon**2


def surface_strength(model, pol, x):
    """2 Int d3k/(2pi)^3 |pi_cv|^2 delta(gap-E) on the true surface."""
    k = np.sqrt(x / (C * (directions**2 @ (1 / model.mu))))
    for _ in range(14):
        gap, mom, grad = edge_pair(model, k[:, None] * directions)
        slope = np.sum(grad * directions, axis=1)
        k = k - (gap - model.gap - x) / slope
    gap, mom, grad = edge_pair(model, k[:, None] * directions)
    assert np.max(abs(gap - model.gap - x)) < 1e-11
    slope = np.sum(grad * directions, axis=1)
    integral = np.sum(solid_angle * k**2 * (mom @ pol)**2 / slope)
    return 2 * integral / (2 * np.pi)**3


def eps2_full(model, pol, x):
    return line_weight(model.gap + x, surface_strength(model, pol, x))


def joint_density(model, x):
    return np.sqrt(np.prod(model.mu) * x) / (2 * np.pi**2 * C**1.5)


def eps2_allowed(model, pol, x):
    p2 = (pol @ model.mom[:, model.c, model.v])**2
    return line_weight(model.gap + x, p2) * joint_density(model, x)


def eps2_forbidden(model, pol, x):
    coefficient = pol @ model.linear
    p2 = np.sum(coefficient**2 * model.mu) * x / (3 * C)
    return line_weight(model.gap + x, p2) * joint_density(model, x)


def exponent(model, pol, x, with_square=True):
    """Local logarithmic slope of E^2 eps2, or of eps2 itself."""
    lo, hi = x / 1.05, x * 1.05
    f = [eps2_full(model, pol, y)
         * ((model.gap + y)**2 if with_square else 1) for y in (lo, hi)]
    return np.log(f[1] / f[0]) / np.log(hi / lo)


# Test: curvatures and linear momentum terms against diagonalization
small_k = 1e-3
for model in (allowed, forbidden):
    e0 = np.sort(model.levels)
    for j in range(3):
        kvec = small_k * np.eye(3)[j:j + 1]
        energy = bands(model, kvec)[0][0]
        shift = (energy - e0) / (C * small_k**2)
        assert abs(shift[model.filled] / model.curv_c[j] - 1) < 1e-3
        assert abs(shift[model.filled - 1] / model.curv_v[j] - 1) < 1e-3
        if model is forbidden:
            mom = edge_pair(model, kvec)[1][0] / small_k
            assert np.allclose(abs(mom), abs(model.linear[:, j]),
                               rtol=1e-3, atol=1e-6)
assert np.all(1 + allowed.curv_v < 0) and np.all(1 + allowed.curv_c > 0)
assert np.all(1 + forbidden.curv_v < 0)
assert np.all(1 + forbidden.curv_c > 0)

# Test: only vertical transitions, by quadrature over a periodic chain
cells, spacing, points = 6, 5.0, 40
xs = np.arange(cells * points) * spacing / points
g = 2 * np.pi / spacing * np.arange(-6, 7)
chain_v, chain_pc = [], []
wave_numbers = 2 * np.pi * np.arange(cells) / (cells * spacing)
for q in wave_numbers:
    h = np.diag(C * (q + g)**2) - np.eye(13, k=1) - np.eye(13, k=-1)
    coef = np.linalg.eigh(h)[1]
    waves = np.exp(1j * np.outer(xs, q + g)) / np.sqrt(len(xs))
    chain_v.append(waves @ ((q + g) * coef[:, 0]))
    chain_pc.append(waves @ coef[:, 1])
chain = abs(np.conj(np.array(chain_pc)) @ np.array(chain_v).T)
vertical = np.max(np.diag(chain))
nonvertical = np.max(chain - np.diag(np.diag(chain)))
assert vertical > 0.05 and nonvertical < 1e-10

# Test: energy absorbed from a weak pulse, by time propagation
k_test = np.array([0.02, 0.01, 0.03])
edges = np.linspace(-50, 50, 5001)
dt = edges[1] - edges[0]
t = (edges[1:] + edges[:-1]) / 2
tau, carrier, amplitude = 6.0, 2.1, 1e-4  # amplitude is e*A/hbar
envelope = amplitude * np.exp(-t**2 / (2 * tau**2))
vector_pot = envelope * np.cos(carrier * t)
force = envelope * (carrier * np.sin(carrier * t)
                    + t / tau**2 * np.cos(carrier * t))
e_start, u_start = [q[0] for q in bands(allowed, k_test[None, :])]
e_t, u_t = bands(allowed, k_test + vector_pot[:, None] * Z_AXIS)
psi = u_start[:, :allowed.filled].astype(complex)
for e_now, u_now in zip(e_t, u_t):
    psi = u_now @ (np.exp(-1j * e_now * dt)[:, None] * (u_now.T @ psi))
populations = np.sum(abs(u_start.T @ psi)**2, axis=1)
initial = (np.arange(len(e_start)) < allowed.filled).astype(float)
absorbed = e_start @ (populations - initial)
predicted = 0.0
for v in range(allowed.filled):
    for c in range(allowed.filled, len(e_start)):
        ecv = e_start[c] - e_start[v]
        pcv = u_start[:, c] @ allowed.mom[2] @ u_start[:, v]
        spectrum = abs(np.sum(force * np.exp(1j * ecv * t)) * dt)**2
        predicted += ecv * line_weight(ecv, pcv**2) * spectrum / (np.pi * K)
assert abs(absorbed / predicted - 1) < 3e-3

# Test: energy-surface integral against a plain sum over a k grid
window, side = 0.1, 32
s_nodes, s_weights = np.polynomial.legendre.leggauss(10)
s_nodes, s_weights = (s_nodes + 1) / 2, s_weights / 2
grid_ratio = []
for model in (allowed, forbidden):
    extent = 1.2 * np.sqrt(window * model.mu / C)
    axes = [(np.arange(side) + 0.5) * q / side for q in extent]
    kgrid = np.stack([q.ravel() for q in
                      np.meshgrid(*axes, indexing='ij')], axis=1)
    gap, mom, _ = edge_pair(model, kgrid)
    inside = gap < model.gap + window
    cube = inside.reshape(side, side, side)
    assert not (cube[-1].any() or cube[:, -1].any()
                or cube[:, :, -1].any())
    volume = 8 * np.prod(extent) / side**3
    by_grid = 2 * volume * np.sum(mom[inside, 2]**2) / (2 * np.pi)**3
    by_surface = sum(
        w * 2 * window * s * surface_strength(model, Z_AXIS, window * s**2)
        for s, w in zip(s_nodes, s_weights))
    grid_ratio.append(by_grid / by_surface)
    assert abs(grid_ratio[-1] - 1) < 0.01

# Test: edge formulas and their powers
near = 1e-4
oblique = np.array([1.0, 0.0, 1.0]) / np.sqrt(2)
assert abs(eps2_full(allowed, Z_AXIS, near)
           / eps2_allowed(allowed, Z_AXIS, near) - 1) < 2e-3
for pol in (Z_AXIS, oblique):
    assert abs(eps2_full(forbidden, pol, near)
               / eps2_forbidden(forbidden, pol, near) - 1) < 2e-3
power_a = exponent(allowed, Z_AXIS, 1e-3)
power_f = exponent(forbidden, Z_AXIS, 1e-3)
power_q = exponent(allowed, X_AXIS, 1e-3)
assert abs(power_a - 0.5) < 0.01
assert abs(power_f - 1.5) < 0.01
assert abs(power_q - 2.5) < 0.03

# Gap read from straight-line plots, 20 to 100 meV above the edge
fit_x = np.linspace(0.02, 0.1, 9)


def extrapolated_gap(model, power):
    photon = model.gap + fit_x
    y = np.array([eps2_full(model, Z_AXIS, q) for q in fit_x])
    a, b = np.polyfit(photon, (photon**2 * y)**power, 1)
    return -b / a


gap_a = extrapolated_gap(allowed, 2)
gap_f = extrapolated_gap(forbidden, 2 / 3)
gap_wrong = extrapolated_gap(forbidden, 2)
assert abs(gap_a - allowed.gap) < 0.01
assert abs(gap_f - forbidden.gap) < 0.01
assert gap_wrong - forbidden.gap > 0.02

print(f"hbar^2/2m = {C:.5f} eV A^2; e^2/eps0 = {K:.4f} eV A")
print("Allowed model levels S,X,Y,Z,YZ,ZX,XY (eV):", allowed.levels)
print(f"  2p^2/m: S to X,Y,Z {EP:.1f} eV; odd to YZ,ZX,XY {EQ:.1f} eV")
print("Forbidden model levels S,S',X,Y,Z (eV):", forbidden.levels)
print(f"  2p^2/m: S to X,Y,Z {E1:.1f} eV; S' to X,Y,Z {E2:.1f} eV")
for name, model in (("Allowed", allowed), ("Forbidden", forbidden)):
    for label, j in (("x", 0), ("z", 2)):
        print(f"{name}, axis {label}, masses/m: valence "
              f"{1 / (1 + model.curv_v[j]):.4f}, conduction "
              f"{1 / (1 + model.curv_c[j]):.4f}, reduced {model.mu[j]:.5f}")
print(f"Allowed |p_z|/hbar at gap = {np.sqrt(EP / (4 * C)):.4f} 1/A")
g_z = abs(forbidden.linear[2, 2]) / (2 * ROOT_C)
print(f"Forbidden |p_z|/(hbar k_z) = {g_z:.4f} (dimensionless)")
photon_q = allowed.gap * sc.e / (sc.hbar * sc.c) * 1e-10
print(f"Vacuum photon wave vector at 2 eV = {photon_q:.3e} 1/A")
for name, model in (("allowed", allowed), ("forbidden", forbidden)):
    k50 = np.sqrt(0.05 * model.mu[2] / C)
    xq = C * photon_q**2 / model.mu[2] * 1e6
    print(f"  {name}: parabolic k_z at 50 meV excess {k50:.4f} 1/A; "
          f"excess where k_z=q {xq:.2f} micro-eV")
print("eps2 for z light: full surface integral | edge formula")
for x in (0.001, 0.01, 0.05, 0.1):
    fa, ea = eps2_full(allowed, Z_AXIS, x), eps2_allowed(allowed, Z_AXIS, x)
    ff = eps2_full(forbidden, Z_AXIS, x)
    ef = eps2_forbidden(forbidden, Z_AXIS, x)
    print(f"  excess {1000 * x:5.0f} meV: allowed {fa:.5f} | {ea:.5f}; "
          f"forbidden {ff:.4e} | {ef:.4e}; full ratio a/f {fa / ff:.2f}")
print(f"Local power of E^2 eps2 at 1 meV: allowed {power_a:.4f}, "
      f"forbidden {power_f:.4f}, quadratic case {power_q:.4f}")
for name, model in (("allowed", allowed), ("forbidden", forbidden)):
    print(f"Local power at 100 meV, {name}: E^2 eps2 "
          f"{exponent(model, Z_AXIS, 0.1):.4f}, eps2 "
          f"{exponent(model, Z_AXIS, 0.1, False):.4f}")
print(f"Allowed model, x light, 50 meV: eps2 = "
      f"{eps2_full(allowed, X_AXIS, 0.05):.4e}")
print("Gap from line fit, 20 to 100 meV above the true gap of 2 eV:")
print(f"  allowed, power 2: {gap_a:.4f} eV")
print(f"  forbidden, power 2/3: {gap_f:.4f} eV")
print(f"  forbidden, wrong power 2: {gap_wrong:.4f} eV")
print(f"Pulse test: absorbed {absorbed:.6e} eV, "
      f"from eps2 {predicted:.6e} eV")
print(f"Chain test: largest |p|/hbar vertical {vertical:.4f} 1/A, "
      f"nonvertical {nonvertical:.1e} 1/A")
print(f"k-grid / surface integral: allowed {grid_ratio[0]:.5f}, "
      f"forbidden {grid_ratio[1]:.5f}")
print("all good")
```

Output:

```
hbar^2/2m = 3.80998 eV A^2; e^2/eps0 = 180.9513 eV A
Allowed model levels S,X,Y,Z,YZ,ZX,XY (eV): [ 2.  -0.5 -0.5  0.   6.   6.   6. ]
  2p^2/m: S to X,Y,Z 20.0 eV; odd to YZ,ZX,XY 15.0 eV
Forbidden model levels S,S',X,Y,Z (eV): [0. 2. 8. 8. 7.]
  2p^2/m: S to X,Y,Z 20.0 eV; S' to X,Y,Z 3.0 eV
Allowed, axis x, masses/m: valence -0.6667, conduction 0.1111, reduced 0.09524
Allowed, axis z, masses/m: valence -0.1111, conduction 0.0909, reduced 0.05000
Forbidden, axis x, masses/m: valence -0.6667, conduction 2.0000, reduced 0.50000
Forbidden, axis z, masses/m: valence -0.5385, conduction 2.5000, reduced 0.44304
Allowed |p_z|/hbar at gap = 1.1456 1/A
Forbidden |p_z|/(hbar k_z) = 1.3279 (dimensionless)
Vacuum photon wave vector at 2 eV = 1.014e-03 1/A
  allowed: parabolic k_z at 50 meV excess 0.0256 1/A; excess where k_z=q 78.28 micro-eV
  forbidden: parabolic k_z at 50 meV excess 0.0763 1/A; excess where k_z=q 8.83 micro-eV
eps2 for z light: full surface integral | edge formula
  excess     1 meV: allowed 0.04966 | 0.04963; forbidden 4.0294e-05 | 4.0394e-05; full ratio a/f 1232.40
  excess    10 meV: allowed 0.15642 | 0.15554; forbidden 1.2354e-03 | 1.2659e-03; full ratio a/f 126.62
  excess    50 meV: allowed 0.34400 | 0.33437; forbidden 1.2088e-02 | 1.3607e-02; full ratio a/f 28.46
  excess   100 meV: allowed 0.47719 | 0.45062; forbidden 2.9189e-02 | 3.6675e-02; full ratio a/f 16.35
Local power of E^2 eps2 at 1 meV: allowed 0.5006, forbidden 1.4975, quadratic case 2.5004
Local power at 100 meV, allowed: E^2 eps2 0.5583, eps2 0.4630
Local power at 100 meV, forbidden: E^2 eps2 1.2877, eps2 1.1924
Allowed model, x light, 50 meV: eps2 = 3.0597e-04
Gap from line fit, 20 to 100 meV above the true gap of 2 eV:
  allowed, power 2: 2.0032 eV
  forbidden, power 2/3: 1.9953 eV
  forbidden, wrong power 2: 2.0303 eV
Pulse test: absorbed 8.259710e-05 eV, from eps2 8.261016e-05 eV
Chain test: largest |p|/hbar vertical 0.6369 1/A, nonvertical 1.6e-16 1/A
k-grid / surface integral: allowed 0.99969, forbidden 1.00070
all good
```
